# A 1/f Spectrum Does Not Identify the Source of Transistor Noise

## Definitions and conventions

Consider an n-channel silicon transistor with gate length $L$, width $W$ and oxide capacitance per area $C_{ox}$. The source is grounded, the drain is at a fixed voltage $V_d$ and the gate at $V_g$. The drain current is $I$ and the transconductance is $g_m=\partial I/\partial V_g$ at fixed $V_d$. The elementary charge $q$ and the inversion charge per area $Q$ are counted positive, and $\phi_t=kT/q$.

Spectral densities $S$ are one-sided: integrated over positive frequencies $f$, they give the variance. With $\omega=2\pi f$ and autocovariance $C(t)$,

$$S(f)=4\int_0^\infty C(t)\cos\omega t\,dt .$$

The quantity to be compared between bias points is the relative noise $S_I/I^2$. The phrase "squared transconductance over current" means $(g_m/I)^2$, not $g_m^2/I$.

Two mechanisms are in question. In carrier-number noise, oxide traps capture and release electrons, which changes the channel charge. In Hooge mobility noise, each carrier contributes an independent mobility fluctuation, whose strength is a constant $\alpha_H$. Hooge's law is an empirical rule, not a derived one.

## The belief and its appeal

The belief is that a measured $1/f$ slope identifies the mechanism. One version says that tunnelling into oxide traps spread evenly in depth produces $1/f$ noise, so a $1/f$ spectrum reveals traps. The other says that Hooge's law contains $1/f$, so the same spectrum reveals mobility fluctuations. Each begins with a correct implication and reverses it. The derivation below shows what the slope does contain.

Let an empty trap capture at rate $c$ and a full trap emit at rate $e$. Its mean occupancy $P$ obeys

$$\frac{dP}{dt}=c(1-P)-eP=c-(c+e)P .$$

The steady value is $p=c/(c+e)$, and deviations decay with time $\tau=1/(c+e)$. The occupancy is 0 or 1, so its variance is $p-p^2=p(1-p)$ and $C(t)=p(1-p)e^{-t/\tau}$. The cosine integral of $e^{-t/\tau}$ is $\tau/(1+\omega^2\tau^2)$, hence

$$S=\frac{4p(1-p)\tau}{1+\omega^2\tau^2}.$$

This is flat at low frequency and falls as $1/f^2$ at high frequency. It is not $1/f$.

Now place traps at depth $z$ in the oxide, with uniform density $N_t$ per volume and energy. Tunnelling gives $c=c_0e^{-z/\lambda}$. For barrier $\Phi$ and oxide mass $m$, the squared wave function decays as $e^{-2\kappa z}$ with $\kappa=\sqrt{2m\Phi}/\hbar$, so $\lambda=1/(2\kappa)$. Since $\tau=p/c=(p/c_0)e^{z/\lambda}$, we have $dz=\lambda\,d\tau/\tau$ at fixed energy, and

$$\int\frac{4\tau}{1+\omega^2\tau^2}\,dz=4\lambda\int_0^\infty\frac{d\tau}{1+\omega^2\tau^2}=4\lambda\frac{\pi}{2\omega}=\frac{\lambda}{f}.$$

The limits 0 and $\infty$ are allowed when the shortest and longest times lie far outside $1/\omega$. The prefactor $p/c_0$ has dropped out. Detailed balance gives $e/c=\exp[(E-E_F)/kT]$, so $p$ is the Fermi function and $p(1-p)=-kT\,dp/dE$. Its energy integral is $kT$. For independent traps the number of trapped electrons therefore has density $WLN_tkT\lambda/f$.

One captured electron, treated as sheet charge at the interface, raises the flat-band voltage $V_{fb}$ by $q/(WLC_{ox})$. Squaring this factor gives

$$S_{V_{fb}}=\frac{q^2kT\lambda N_t}{WLC_{ox}^2f}.$$

For mobility, let one carrier's relative mobility fluctuation have variance $\sigma^2$, with relaxation times spread evenly in $\ln\tau$ from $\tau_1$ to $\tau_2$. The normalized distribution is $1/[\tau\ln(\tau_2/\tau_1)]$, and the same integral gives

$$\frac{4\sigma^2}{\ln(\tau_2/\tau_1)}\int_0^\infty\frac{d\tau}{1+\omega^2\tau^2}=\frac{\sigma^2}{f\ln(\tau_2/\tau_1)}\equiv\frac{\alpha_H}{f}.$$

This construction concerns the shape of the spectrum and does not justify Hooge's law. In the example below the transit time, defined as channel charge over current, is about $L^2/(\mu V_d)=2.7$ ns in strong inversion and about 3.5 ns in weak inversion. Because of diffusion, an individual carrier that crosses the channel does so in less than 1 ns on average. It cannot carry a private mobility fluctuation for a second.

In both cases the slope comes from the $1/\tau$ distribution. It does not say what the fluctuators modulate. Conversely, number noise need not be $1/f$: with $c_0=10^{10}$ s⁻¹ and the traps confined to depths between 2.18 and 2.22 nm, the computed slope from 1 to 100 Hz is $-1.85$.

## What a local disturbance does to the current

The missing information is in the bias dependence. Let $V(x)$ be the electron quasi-Fermi potential along the channel, from 0 at the source to $V_d$ at the drain. Drift and diffusion together give

$$I\,dx=\mu WQ(V)\,dV .$$

Take $\mu$ constant for now. Let the charge at fixed $V$ change locally by $\delta Q$ and the mobility by $\delta\mu$, slowly compared with the transit time. With $\varepsilon(x)=\delta Q/Q+\delta\mu/\mu$, the disturbed channel obeys, to first order,

$$(I+\delta I)(1-\varepsilon)\,dx=\mu WQ(V)\,dV .$$

The right side is the undisturbed function of $V$, integrated between the same end voltages, so its integral is still $IL$. The left side integrates to $IL+L\,\delta I-I\int\varepsilon\,dx$. Therefore

$$\frac{\delta I}{I}=\frac1L\int_0^L\left(\frac{\delta Q}{Q}+\frac{\delta\mu}{\mu}\right)dx .$$

**Carrier number.** The charge depends on $V_g-V_{fb}$. A local flat-band shift $v$ thus gives $\delta Q=-Q'v$, where $Q'=\partial Q/\partial V_g$ at fixed $V$. Divide the channel into strips of length $\Delta x$. A strip has area $W\Delta x$, so its own flat-band noise is $S_{V_{fb}}L/\Delta x$. Strips are independent and their contributions add in square:

$$\frac{S_I}{I^2}=\sum\left(\frac{\Delta x}{L}\frac{Q'}{Q}\right)^2\frac{L}{\Delta x}S_{V_{fb}}=S_{V_{fb}}\left\langle\left(\frac{Q'}{Q}\right)^2\right\rangle,$$

where the brackets denote the average over $x$. A gate-voltage change acts on all strips equally, so the same response formula gives $g_m/I=\langle Q'/Q\rangle$. The mean of a square is at least the square of the mean, and hence

$$\frac{S_I}{I^2}\ge\left(\frac{g_m}{I}\right)^2S_{V_{fb}} .$$

Equality holds when $Q'/Q$ is uniform along the channel, which is nearly so at small $V_d$. Call the equality law A.

**Hooge mobility.** A strip contains $W\Delta xQ/q$ carriers. Averaging their independent fluctuations gives its relative mobility noise, $\alpha_Hq/(fW\Delta xQ)$. Summing over strips with weights $(\Delta x/L)^2$ and using $dx/Q=\mu W\,dV/I$,

$$\frac{S_I}{I^2}=\frac{\alpha_Hq}{fWL^2}\int_0^L\frac{dx}{Q}=\frac{\alpha_Hq\mu V_d}{fL^2I}.$$

This is law B. For constant $\alpha_H$ and $\mu$ it holds at any $V_d$ within this channel model, and at fixed $V_d$ it falls as $1/I$ from weak to strong inversion.

## Two regimes of bias

The charge follows from the surface potential $\psi_s$. For acceptor density $N_a$ and intrinsic density $n_i$, put $\phi_F=\phi_t\ln(N_a/n_i)$ and $\gamma=\sqrt{2q\epsilon_{Si}N_a}/C_{ox}$. Integrating Poisson's equation once, with Boltzmann statistics and $\psi_s\gg\phi_t$, gives a total silicon charge $C_{ox}\gamma\sqrt F$ with

$$F=\psi_s-\phi_t+\phi_te^{(\psi_s-2\phi_F-V)/\phi_t}.$$

The first two terms come from the acceptors and the remaining holes, the last from the electrons. The oxide voltage is total charge over $C_{ox}$, so $V_g-V_{fb}=\psi_s+\gamma\sqrt F$. The charge-sheet approximation takes the depletion charge as $C_{ox}\gamma\sqrt{\psi_s-\phi_t}$; subtracting it leaves

$$Q=C_{ox}\gamma\left(\sqrt F-\sqrt{\psi_s-\phi_t}\right).$$

In weak inversion the exponential term in $F$ is small. Expanding the root shows $Q\propto e^{(\psi_s-V)/\phi_t}$, apart from a slow factor. The gate equation gives $dV_g/d\psi_s\approx n=1+\gamma/(2\sqrt{\psi_s-\phi_t})$, so $g_m/I\approx1/(n\phi_t)$, nearly constant while $I$ grows exponentially. Law A is then a plateau, and law B falls as $1/I$.

In strong inversion at small $V_d$, $Q\approx C_{ox}V_{ov}$, where $V_{ov}$ is the gate voltage above threshold. Then $I\propto V_{ov}$ and $g_m/I\approx1/V_{ov}$. Law A approaches $1/I^2$, while law B remains $1/I$.

## Devices made equal at one bias

Take an oxide of 5 nm, $W=50$ µm, $L=2$ µm, $T=300$ K, $V_d=50$ mV, $\mu=300$ cm²/Vs, $N_a=3\times10^{17}$ cm⁻³, $n_i=10^{10}$ cm⁻³ and $V_{fb}=-1.0$ V. The frequency is 1 Hz. With $\Phi=3.1$ eV and $m=0.42$ free-electron masses, $\lambda=0.0855$ nm.

Device A has $N_t=5\times10^{16}$ cm⁻³eV⁻¹. The product $N_tkT\lambda WL$ is 11.1, the effective number of active traps per factor $e$ in time. One electron shifts $V_{fb}$ by $q/(WLC_{ox})=0.23$ µV, with $C_{ox}=0.69$ µF/cm². Squaring the shift and multiplying by 11.1 gives $S_{V_{fb}}\approx6.0\times10^{-13}$ V²/Hz.

At $V_g=0.80$ V, device A has $S_I/I^2=4.66\times10^{-12}$ Hz⁻¹ and $I=82.2$ µA. Device B is given the same noise there. Solving law B for its parameter, in SI units,

$$\alpha_H=\frac{S_I}{I^2}\frac{fL^2I}{q\mu V_d}=\frac{4.66\times10^{-12}\times4\times10^{-12}\times8.22\times10^{-5}}{1.60\times10^{-19}\times0.03\times0.05}=6.4\times10^{-6}.$$

Both ideal spectra have slope $-1.000$ between 1 and 100 Hz. At this bias the flicker spectra agree in slope and size, and no closer inspection of them can identify the source.

The following values come from cutting the channel into 24 cells, disturbing each separately and solving for the current again. Device C is explained below.

| $V_g$ (V) | $g_m/I$ (1/V) | A (1/Hz) | B (1/Hz) | C (1/Hz) |
|---|---|---|---|---|
| 0.15 | 30.0 | 5.3e-10 | 7.8e-8 | 2.0e-10 |
| 0.30 | 28.6 | 4.9e-10 | 8.9e-10 | 1.9e-10 |
| 0.60 | 5.44 | 1.77e-11 | 1.01e-11 | 1.11e-11 |
| 0.80 | 2.80 | 4.66e-12 | 4.66e-12 | 4.66e-12 |
| 1.10 | 1.57 | 1.48e-12 | 2.50e-12 | 2.61e-12 |
| 1.50 | 0.98 | 5.8e-13 | 1.53e-12 | 1.84e-12 |

At 0.15 V, law A gives $(30.0)^2\times5.95\times10^{-13}=5.4\times10^{-10}$ Hz⁻¹, in agreement with the cell calculation to the rounding used. Device B is 146 times noisier there. At 1.50 V the two differ by a factor of 2.7. Weak inversion is the stronger discriminator in this example.

Over all eight computed biases, the cell result exceeds law A by at most 1.6 %; between them the excess peaks at about 1.9 % near 0.44 V. The logarithmic slope of $S_I/I^2$ against $I$ between 0.15 and 0.20 V is 0.005 for A and $-1.000$ for B. Between 0.60 and 1.10 V it is $-1.79$ for A, not $-2$. The reason is that $g_m$ still rises: with $g_m/I=5.439$ and $1.574$ V⁻¹ at the currents 38.1 and 153 µA, it grows from 0.207 to 0.241 mS. This contributes $2\ln(0.241/0.207)/\ln(153/38.1)=0.22$ to the slope.

## A trap that also scatters

The comparison can still mislead if it is restricted to strong inversion. Let a captured electron also reduce the mobility, with $1/\mu=1/\mu_0+\alpha_sqn_t$ for trapped density $n_t$ per area. Then $\delta\mu/\mu=-\alpha_s\mu q\,\delta n_t$. Since $v=q\,\delta n_t/C_{ox}$, this is $-\beta v$ with $\beta=\alpha_s\mu C_{ox}$. Both effects lower the current, and at small $V_d$ their amplitudes add before squaring:

$$\frac{S_I}{I^2}=\left(\frac{g_m}{I}+\beta\right)^2S_{V_{fb}}=\left(\frac{g_m}{I}\right)^2\left(1+\beta\frac{I}{g_m}\right)^2S_{V_{fb}} .$$

If capture neutralizes a scattering centre, $\beta$ is negative and the two effects oppose each other.

In strong inversion $g_m/I=1/V_{ov}$, and the logarithmic slope against $V_{ov}$, hence against $I$, is

$$2\,\frac{-1/V_{ov}}{1/V_{ov}+\beta}=-\frac{2}{1+\beta V_{ov}} .$$

At $V_{ov}=1/\beta$ the slope is $-1$, the Hooge value. Device C has a constant $\alpha_s=10^4$ Vs/C, an idealization, since in real devices screening by the channel electrons lowers $\alpha_s$ as $Q$ grows. Thus $\beta=2.07$ V⁻¹ and $1/\beta=0.48$ V. Its trap density is reduced to $1.65\times10^{16}$ cm⁻³eV⁻¹ to match the others at 0.80 V. Between 0.60 and 1.10 V its slope is $-1.04$, close to B, although every fluctuation begins with a trapped electron. The match is confined to this range: between 1.10 and 1.50 V the slope is $-0.7$. At 0.15 V it is nearly 400 times quieter than B and lies on a plateau.

The plateau has its own ambiguity. If switching scatterers changed the mobility but not the carrier number, the term $g_m/I$ would disappear from the bracket and $S_I/I^2=\beta^2S_{V_{fb}}$ would be flat in weak inversion too. For constant $\beta$ it would remain flat in strong inversion, where number noise falls. The comparison thus separates number noise from Hooge noise with constant $\alpha_H$, not from every conceivable mobility fluctuation, and both regimes are needed.

## A short bias range can deceive

The same data are often expressed as input-referred noise, $S_I/g_m^2$. For law A this is $S_{V_{fb}}$, independent of bias. For law B it is proportional to $I/g_m^2$. In weak inversion $g_m\propto I$, so it falls as $1/I$; in strong inversion $g_m$ changes only slowly, so it rises roughly as $I$. Between them is a minimum, where

$$\frac{d}{dV_g}\frac{I}{g_m^2}=\frac1{g_m}-\frac{2I}{g_m^3}\frac{dg_m}{dV_g}=0,\qquad g_m^2=2I\frac{dg_m}{dV_g}.$$

For device B the minimum is at 0.435 V. The input noise stays within 1.5 times its minimum from 0.364 to 0.573 V, while the current rises from 2.3 to 32 µA. More than a decade of current can therefore show a roughly constant input noise, the signature of law A, in a device with Hooge noise. At 0.15 V the same device is 420 times above its minimum.

## Conditions and real devices

The inputs are rough typical values for a silicon transistor with a thermal oxide; $\alpha_H$ was fixed by matching, not measured. Real devices break the assumption of constant mobility. With a rough mobility reduction of $1/(1+\theta Q/C_{ox})$, $\theta=0.3$ V⁻¹, $(g_m/I)^2$ at 1.5 V falls to 0.60 of its value in the table. Law A survives if the measured $g_m$ is used and the mobility depends on the local charge: $\mu Q$ then replaces $Q$ throughout the derivation, in both the noise and $g_m$. An ideal $1/V_{ov}$ in place of the measured $g_m/I$ would not include this effect. Law B changes as well: its $\mu$ becomes the reduced mobility, which falls with bias, so in strong inversion $S_I/I^2$ falls faster than $1/I$. With the same $\theta$, the slope of law B against $I$ is about $-1.1$ between 0.60 and 1.10 V and $-1.2$ between 1.10 and 1.50 V. A slope somewhat steeper than $-1$ therefore does not exclude Hooge noise. The other slopes against $I$ move more: over the same two ranges law A gives $-2.1$ and $-2.8$, steeper than $1/I^2$, and device C, with $\beta$ built from the reduced mobility, gives $-1.3$ in both. The slopes quoted earlier belong to constant mobility.

The flat-band noise is not strictly constant either. A trap at depth $z$ shifts $V_{fb}$ by the fraction $1-z/t_{ox}$ of the interface value, where $t_{ox}$ is the oxide thickness. Assume $c_0=10^{10}$ s⁻¹ at 1.5 V, in proportion to $Q$ at other biases. At lower bias the traps active at 1 Hz then lie nearer the interface. The correction to $S_{V_{fb}}$ is 0.63 at 0.15 V and 0.39 at 1.5 V, so A's input noise drifts by a factor of 1.6. Its frequency slope becomes $-0.95$: a small departure from $-1$ does not exclude number noise. The active traps also move in energy relative to the Fermi level. Over the sweep the surface potential contributes 0.28 V. A trap at depth $z$ feels in addition the fraction $z/t_{ox}$ of the oxide voltage; with active depths of about 1.0 nm at 0.15 V and 1.9 nm at 1.5 V, this adds about 0.47 V. An energy-dependent $N_t$ is therefore sampled over some 0.75 eV and adds further drift. These figures keep the barrier flat. The oxide field, about 3 MV/cm at 1.5 V, lowers it with depth and moves the values there to 2.0 nm and a correction of 0.40, and the sampled range to about 0.78 eV.

White noise needs particular care in weak inversion. Independent electron streams from source and drain have a difference $I$ and a ratio $e^{V_d/\phi_t}$, so their sum is $I\coth(V_d/2\phi_t)$ and their shot noise is $2qI\coth(V_d/2\phi_t)$. Divided by $I^2$, this falls as $1/I$ at fixed $V_d$, just as law B does. For device A at 0.15 V it is 16 % of the flicker noise at 1 Hz and equals it near 6 Hz. It must be subtracted, or the frequency kept low enough, before a $1/I$ fall is attributed to mobility.

Large drain voltages spoil law A above threshold. At $V_g=1$ V the number noise exceeds $(g_m/I)^2S_{V_{fb}}$ by 17 % for $V_d=0.4$ V and by 62 % for $V_d=1$ V. In weak inversion $\psi_s$ hardly depends on $V$, so $Q'/Q$ stays uniform and the excess at $V_g=0.15$ V is negligible even for $V_d=1$ V.

Area matters as well. With the same trap density, a device of 0.1 µm by 0.1 µm would have about 0.001 active traps per factor $e$ in time. Most such devices would then show no trap switching at all, a rare one would jump between two levels, and the smooth $1/f$ law would describe an average over many devices.

Finally, agreement with a bias law is evidence for a mechanism, not proof. A Hooge parameter free to vary with bias could reproduce device A if it were 146 times smaller at 0.15 V than at 0.80 V. What the data can reject is the combination of a mechanism with its stated constancies. That requires $S_I/I^2$ and measured $(g_m/I)^2$ at the same small, fixed $V_d$, from weak inversion well into strong inversion. The frequency slope cannot replace this comparison. Boltzmann statistics are strained at the top of the sweep, where the classical electron density at the surface is about 2 times the conduction-band effective density of states at 1.1 V and about 4 times at 1.5 V. Fermi–Dirac statistics without the charge-sheet approximation lower $g_m/I$ by less than 1 % and change the factor 146 to about 142. Several other neglected effects, among them series resistance, gate depletion and the quantum shift of the channel charge, are sized in the numerical output.

## Table of computed values

```
oxide 5.0 nm, W 50 um, L 2 um, T 300 K
doping 3.0e+17 cm^-3, ni 1.0e+10 cm^-3, Vfb -1.0 V
mobility 300 cm2/Vs, Vd 50 mV, f 1 Hz
trap density A 5.0e+16 cm^-3 eV^-1
barrier 3.1 eV, oxide mass 0.42 m0
kT/q 25.85 mV, Cox 0.69 uF/cm2
body factor 0.457 V^0.5, threshold 0.321 V
tunnelling length 0.0855 nm
active traps per e-fold of time 11.1
S_vfb at 1 Hz 5.950e-13 V2/Hz
alpha_s 1e+04 Vs/C, beta 2.072 1/V, 1/beta 0.483 V
matched at Vg 0.80 V: alpha_H 6.374e-06
trap density C 1.65e+16 cm^-3 eV^-1
mobility times 1e-08 to 1e+05 s, sigma 0.0138
f-slope 1-100 Hz: number -1.0000, mobility -1.0000
f-slope, thin trap layer at 2.2 nm -1.847
Vg (V), I (A), gm/I (1/V), S_I/I^2 (1/Hz) for A, B, C:
0.15 4.904e-09 29.972 5.345e-10 7.814e-08 2.018e-10
0.20 2.202e-08 30.084 5.385e-10 1.740e-08 2.033e-10
0.30 4.306e-07 28.644 4.885e-10 8.900e-10 1.856e-10
0.40 4.929e-06 18.642 2.101e-10 7.770e-11 8.543e-11
0.60 3.805e-05 5.439 1.772e-11 1.007e-11 1.113e-11
0.80 8.216e-05 2.796 4.661e-12 4.661e-12 4.661e-12
1.10 1.530e-04 1.574 1.475e-12 2.503e-12 2.613e-12
1.50 2.507e-04 0.984 5.764e-13 1.528e-12 1.836e-12
Vg (V), S_I/gm^2 (1e-13 V2/Hz) for A, B, C:
0.15 5.950 869.879 2.247
0.20 5.950 192.288 2.246
0.30 5.954 10.847 2.262
0.40 6.045 2.236 2.458
0.60 5.989 3.403 3.762
0.80 5.962 5.962 5.962
1.10 5.954 10.102 10.549
1.50 5.952 15.773 18.957
slope of ln(S_I/I^2) against ln(I) for A, B, C:
Vg 0.15-0.20 V: 0.005 -1.000 0.005
Vg 0.60-1.10 V: -1.786 -1.000 -1.041
B input noise minimum 2.059e-13 V2/Hz at Vg 0.435 V
B within 1.5 x minimum: Vg 0.364 to 0.573 V
  that is I 2.30e-06 to 3.25e-05 A
largest excess over law A at 50 mV 1.59 %
true/law A, Vg 1 V: Vd 0.4 V 1.168, Vd 1 V 1.624
true/law A, Vg 0.15 V, Vd 1 V 1.0000
trap-depth factor on S_vfb: Vg 0.15 V 0.629, 1.5 V 0.386
f-slope with trap-depth factor -0.948
white/flicker noise of A at Vg 0.15 V, 1 Hz 0.164
charge-sheet error, Vg 0.15, 0.8, 1.5 V: -1.83 -1.16 -0.90 %
(gm/I)^2 factor, mobility reduction 0.3/V, Vg 1.5 V 0.601
series/total resistance at 1.5 V 0.048
oxide field at 1.5 V 2.92 MV/cm, gate leak 1.0e-20 A
quantum shift as extra oxide 0.50 nm
one-subband Fermi level at 1.5 V 0.62 kT above its edge
gate depletion (1e20 cm^-3) at 1.5 V 31 mV
drift speed / 1e7 cm/s 0.0075
surface potential swept, Vg 0.15-1.5 V 0.283 V
```
